# Auger emission from a flat-band metal: limits and scaling

## Counting pairs

**Lecturer:** We want the potential-emission yield $\gamma$, the number of electrons a sputtering target emits per slow ion. The metal is at zero temperature and has work function $\phi$. Its band is flat, meaning a uniform density of occupied states from the Fermi level down to a depth $D$. The ion has an empty level at a depth $E_i>\phi$ below the vacuum level, and its motion supplies no energy.

Each ion is neutralised by one Auger event: one electron fills the level, and a second takes up the energy released. We take the matrix element and the density of empty states as constant, so all allowed pairs have equal weight. The excited electron makes no further secondaries.

Let the electrons start at depths $x$ and $y$ below the Fermi level. The first releases $E_i-\phi-x$, so the second ends with an energy, measured from the vacuum level, of

$$E=\Delta-x-y,\qquad \Delta=E_i-2\phi .$$

**Student:** Then I count points in a square of side $D$. The region $x+y<s$ is a triangle for $s\le D$, and the square minus a triangle for $D\le s\le 2D$. Its share of the area is

$$F(s)=\begin{cases}0, & s\le 0,\\ s^2/(2D^2), & 0\le s\le D,\\ 1-(2D-s)^2/(2D^2), & D\le s\le 2D,\\ 1, & s\ge 2D.\end{cases}$$

So the fraction excited above the vacuum level is $F(\Delta)$, which is $\Delta^2/(2D^2)$ for $0<\Delta\le D$.

**Lecturer:** You have divided by all pairs, but the Pauli principle forbids those whose second electron would end below the Fermi level. An allowed pair has $E>-\phi$, that is, $x+y<W$ with $W=E_i-\phi=\Delta+\phi$. With $P$ the mean escape probability of the electrons that have $E>0$,

$$f=\frac{F(\Delta)}{F(W)},\qquad \gamma=Pf .$$

**Student:** Why should forbidding events raise the yield?

**Lecturer:** Each ion undergoes one event by premise, and the forbidden pairs are ones that could not have emitted. Your formula holds when $0<\Delta\le D$ and $W\ge 2D$. Subtracting these conditions gives $\phi\ge D$, so it requires a band no wider than the work function.

## Narrow and wide bands

**Student:** Three energies enter. What does dimensional analysis fix?

**Lecturer:** Since $f$ is a pure number, it depends on two ratios, $\delta=\Delta/\phi$ and $D/\phi$. Scaling all three energies by a common factor leaves it unchanged. The regimes change where $\Delta$ or $W$ passes $D$ or $2D$. For $0<\Delta<\phi$ we have $\Delta<W/2$, and they come in this order:

| Regime | Band width | Fraction $f$ |
|---|---|---|
| I | $D\le\Delta/2$ | $1$ |
| II | $\Delta/2\le D\le\Delta$ | $1-\tfrac12(2-\Delta/D)^2$ |
| III | $\Delta\le D\le W/2$ | $\Delta^2/(2D^2)$ |
| IV | $W/2\le D\le W$ | $\Delta^2/[W^2-2(W-D)^2]$ |
| V | $D\ge W$ | $\Delta^2/W^2$ |

For $\Delta>\phi$ regime III disappears. Regime II then ends at $W/2$, regime IV begins at $\Delta$, and between them

$$f=\frac{2D^2-(2D-\Delta)^2}{2D^2-(2D-W)^2}.$$

**Student:** I distrust regime V. A wider band has more deep electrons, so $f$ should keep falling.

**Lecturer:** An electron deeper than $W$ belongs to no allowed pair. Once $D\ge W$, both regions are triangles inside the square, and $D$ cancels from their ratio. For $0<\Delta<\phi$, expanding regime IV about its two ends gives the leading corrections:

$$f=\frac{\Delta^2}{2D^2}\left[1+\frac12\left(2-\frac WD\right)^2+\dots\right]\quad\text{just above }D=W/2,$$

$$f=\frac{\Delta^2}{W^2}\left[1+2\left(1-\frac DW\right)^2+\dots\right]\quad\text{just below }D=W.$$

The inverse-square law and the plateau cross at $D_c=W/\sqrt2$. For $0<\Delta<\phi$ this point lies in regime IV, and $f$ there exceeds both by the factor $(1+\sqrt2)/2$.

## Ion level and work function

**Student:** Does the Pauli restriction also change the quadratic threshold?

**Lecturer:** It changes the coefficient and keeps the power. Expanding $F(\phi+\Delta)$ for small positive $\Delta$ gives

$$f=\frac{\Delta^2}{2D^2F(\phi)}\left[1-\frac{F'(\phi)}{F(\phi)}\Delta+O(\Delta^2)\right].$$

For $D\le\phi/2$ we have $F(\phi)=1$ and $F'(\phi)=0$, which returns your formula. In regime V we have $f=\delta^2/(1+\delta)^2$, with the limits

$$f=\delta^2(1-2\delta+\dots)\quad(\delta\ll1),\qquad f=1-\frac2\delta+\dots\quad(\delta\gg1).$$

The leading terms cross at $\delta=1$, or $E_i=3\phi$, where $f=1/4$. At fixed $E_i$, large $\delta$ is the limit of small work function, while small $\delta$ means that $\phi$ approaches the cutoff $E_i/2$.

**Student:** But raising $E_i$ at fixed $D$ eventually violates $W\le D$.

**Lecturer:** Yes, and then the final approach to saturation follows regime II, with $f$ reaching 1 at $\Delta=2D$. Within regime V, differentiating $\ln f=2\ln\Delta-2\ln W$ at fixed $E_i$ gives the sensitivity to the work function:

$$\frac{\partial\ln f}{\partial\phi}=-\frac4\Delta+\frac2W=-\frac{2E_i}{\Delta W}.$$

## Escape

**Student:** You have hidden the surface in $P$. If $P$ depends on $\Delta$, the yield need not scale like $f$.

**Lecturer:** Then we need a model of escape. Let the excited electrons move isotropically and without loss, with kinetic energy $U+E$ inside a planar potential step of height $U$. We treat $U$ as an independent parameter and keep the pair weights as they are. An electron escapes if it moves outward and its energy of normal motion exceeds $U$. Its angle $\theta$ to the outward normal must satisfy $\cos\theta>\sqrt{U/(U+E)}$, and this cone holds the share

$$p(E)=\frac12\left(1-\sqrt{\frac{U}{U+E}}\right)$$

of all directions. For $0<\Delta\le D$, the line $x+y=\Delta-E$ has a length proportional to $\Delta-E$. The normalised distribution of positive energies is therefore $2(\Delta-E)/\Delta^2$. With $t=E/\Delta$ and a third ratio $z=\Delta/U$,

$$P=\int_0^1(1-t)\left[1-(1+zt)^{-1/2}\right]dt=\frac12+\frac2z-\frac{4\left[(1+z)^{3/2}-1\right]}{3z^2}.$$

Its limits are

$$P=\frac z{12}\left(1-\frac{3z}8+\dots\right)\quad(z\ll1),\qquad P=\frac12-\frac4{3\sqrt z}+\dots\quad(z\gg1),$$

and the leading terms cross at $z=6$.

**Student:** So the narrowing cone adds a power of $\Delta$, and the yield starts cubically.

**Lecturer:** It does. For small $z$ in regime V,

$$\gamma=\frac{\Delta^3}{12\,UW^2}\left(1-\frac{3\Delta}{8U}+\dots\right).$$

In regime III, replace $W^2$ by $2D^2$.

## Aluminium under slow xenon ions

**Student:** Where does an aluminium target lie among these regimes?

**Lecturer:** Take the Al(100) work function, 4.31 eV (compiled value, Tran 2019). For a model ion standing for xenon, assume a level depth $E_i$ of 12 eV. Assume also a band width $D$ of 11 eV and a step $U$ of 15 eV. The following numbers belong to this model.

We find that $\Delta$ is 3.38 eV and $W$ is 7.69 eV. Since $\Delta<\phi$, the table applies, with boundaries at band widths of 1.69, 3.38, 3.845 and 7.69 eV. The crossover $D_c$ is 5.44 eV. The assumed band lies in regime V, so $f$ is 0.193, and $\partial\ln f/\partial\phi$ is −0.923 per eV.

**Student:** My formula gives 0.0472, too low by the factor $2D^2/W^2$, which is 4.09. Could I use the threshold series instead?

**Lecturer:** Here $\delta$ is 0.784, so the truncated factor $1-2\delta$ is negative and you need the closed form of $f$. The escape series does serve, because $z$ is 0.225. The closed form of $P$ gives 0.0173, and the yield $\gamma$ is 0.00335 electrons per ion. The leading cubic term gives 0.00363, which is 8.2 percent too high. With its first correction it gives 0.00332, within about one percent of the closed form.

**Student:** One objection remains. With $W<D$ the ion's level faces occupied states, so energy conservation lets an electron tunnel into it without exciting another.

**Lecturer:** Our premise of one Auger event per ion excludes that channel. Relax it so that a fraction $b$ of the ions is neutralised by the Auger process and the rest emit nothing. The pair count for each Auger event is unchanged, so $\gamma=bPf$, which for this model target is $b$ times 0.00335 electrons per ion.